Why a Schottky back contact makes a CdTe solar cell roll over

**The symptom and its cause**

A cadmium telluride cell is swept from short circuit through open circuit into forward bias. Beyond open circuit the current should climb steeply, as in any diode. In some cells it climbs for a while, then bends over and flattens. This is rollover. It often goes with a poor back contact, which is then called resistive.

A constant resistance cannot produce the bend. It makes the curve less steep, but the slope keeps growing with voltage. A series element whose current saturates in the forward direction of the cell can produce it, and a Schottky barrier between metal and p-type CdTe is such an element.

Count current density J as positive when it flows from the back metal into the CdTe, the forward direction of the cell. The cell voltage V is the potential of the back metal minus that of the front electrode. Forward bias thus makes the metal positive against the CdTe. Holes must then leave the metal over a barrier whose height, seen from the metal, hardly changes with voltage. The contact is reverse biased while the main junction is forward biased.

Under illumination between short circuit and open circuit, J is negative. Holes flow from the CdTe into the metal, the easy direction. The same contact can therefore do moderate harm to power output and still choke the forward current.

**The circuit and its clamp**

Let Vt = kT/q be the thermal voltage and V1 the voltage on the main junction, with saturation current J0, ideality n1 and photocurrent JL:

J = J0 [exp(V1/(n1 Vt)) − 1] − JL

Let V2 be the potential of the metal minus that of the CdTe beyond the contact barrier. The back diode, with saturation current Jb and ideality n2, obeys

J = Jb [1 − exp(−V2/(n2 Vt))]

For large positive V2 the exponential vanishes and J approaches Jb from below. For negative V2 the magnitude of J grows exponentially. The photocurrent is taken as independent of voltage, the contact as having no photovoltage and no leakage path, and Jb, for now, as constant.

The elements are in series, so they carry the same J and their voltages add. Solving the two laws for their voltages gives

V1 = n1 Vt ln[1 + (J + JL)/J0]

V2 = −n2 Vt ln(1 − J/Jb)

and, with a series resistance Rs,

V = n1 Vt ln[1 + (J + JL)/J0] − n2 Vt ln(1 − J/Jb) + J Rs

The second logarithm requires J < Jb at every finite voltage. As J approaches Jb, V1 approaches the fixed value

V1,max = n1 Vt ln[1 + (Jb + JL)/J0]

Any further applied voltage falls on the contact. The main junction no longer receives the voltage it would need to pass more current.

**Where the curve bends**

Rollover starts where the slope dJ/dV is greatest, that is, where dV/dJ is smallest. Differentiating V(J) term by term gives

dV/dJ = Rs + n1 Vt/(J + JL + J0) + n2 Vt/(Jb − J)

The second term falls as J rises; the third grows. If the back diode is replaced by a constant resistance, the third term becomes a constant. Then dV/dJ only falls, the slope dJ/dV only rises, and there is no bend.

With the diode present, dV/dJ diverges at both ends of the allowed range, J = −(JL + J0) and J = Jb. Both varying terms are convex, so there is one minimum between the ends. Setting the derivative with respect to J to zero gives

n1/(J + JL + J0)² = n2/(Jb − J)²

Both brackets are positive, so the positive square roots may be taken:

√n1 (Jb − J) = √n2 (J + JL + J0)

Collecting the terms in J gives the current at the bend:

J* = [√n1 Jb − √n2 (JL + J0)] / (√n1 + √n2)

Rs has dropped out. It shifts the bend in voltage, not in current. The bend lies beyond open circuit if √n1 Jb > √n2 (JL + J0). Otherwise it lies at negative current. Unless Rs is very large or Jb extremely small, this is in the quadrant where the cell delivers power, and the illuminated curve becomes S-shaped there.

The case n1 = n2 = n with Rs = 0 can be solved for J. Put E = exp(V/(n Vt)). Dividing V by n Vt and exponentiating gives

E (1 − J/Jb) = 1 + (J + JL)/J0

Multiply by J0 and collect J:

J (1 + J0 E/Jb) = J0 (E − 1) − JL

With u = J0 E/Jb the right side is Jb u − J0 − JL. Adding and subtracting Jb in it and dividing by 1 + u gives

J = Jb − (Jb + JL + J0)/(1 + u)

This is a smooth step from about −JL up to Jb. For large u the distance to the plateau shrinks as exp(−V/(n Vt)), so in this model the plateau is flat within a few n Vt.

**Open circuit, contact resistance and fill factor**

At open circuit J = 0, hence V2 = 0. The contact leaves the open-circuit voltage unchanged:

Voc = n1 Vt ln(1 + JL/J0)

A normal Voc therefore does not rule out a blocking back contact. This rests on the assumption that no electron current reaches the back metal, neither photogenerated nor injected by the main junction. In the example below, injected electrons alone would lower Voc by about 0.2 mV for a 0.45 eV barrier and about 1 mV for 0.50 eV.

The slope at J = 0 does contain the contact. Its part of dV/dJ is

Rc = n2 Vt/Jb

This is the sense in which the contact is resistive. Rc is a small-signal value at zero current and should not be multiplied by the full operating current. While the cell delivers power, the contact costs

−V2 = n2 Vt ln(1 + |J|/Jb)

which is smaller than |J| Rc, because ln(1 + y) < y for y > 0.

**What sets the saturation current**

Let x run from the metal into the CdTe. Let U(x) be the potential energy of a hole divided by q, and Φ(x) the hole quasi-Fermi level on the same scale, with the Fermi level of the metal as zero. At the interface U(0) = φb, the barrier height. For a non-degenerate hole gas with density of states Nv, the hole density and current are

p = Nv exp[−(U − Φ)/Vt]

J = −q μ p dΦ/dx

Here μ is the hole mobility. Since exp(Φ/Vt) dΦ/dx = Vt d[exp(Φ/Vt)]/dx, and D = μ Vt is the diffusion coefficient,

J exp(U/Vt) = −q D Nv d[exp(Φ/Vt)]/dx

Write U = φb − s(x), where s is the fall in hole energy from the interface. Integrate over the depletion width W. At its inner edge Φ = −V2, because the metal is positive by V2:

J exp(φb/Vt) ∫ exp(−s/Vt) dx = q D Nv [exp(Φ(0)/Vt) − exp(−V2/Vt)]

At the interface itself, the net current is the emission from the metal minus the return flow:

J = q vR Nv exp(−φb/Vt) [1 − exp(Φ(0)/Vt)]

The speed vR is the one-way flux of a Maxwell distribution per unit density, vR = √(kT/(2πm)), with m the hole mass. Define

vD = D / ∫ exp(−s/Vt) dx

Divide the first relation by q D Nv and the second by q vR Nv exp(−φb/Vt). Adding them cancels the unknown Φ(0):

[J exp(φb/Vt)/(q Nv)] (1/vR + 1/vD) = 1 − exp(−V2/Vt)

This is the back-diode law with n2 = 1 and

Jb = q Nv exp(−φb/Vt) / (1/vR + 1/vD)

Emission and transport through the barrier act in series, and the slower one governs. For a uniform acceptor density equal to the hole density p0 and permittivity ε, the band bending is ψ = φb − Vt ln(Nv/p0) + V2. The depletion width is W = √(2εψ/(q p0)), the interface field is F = 2ψ/W, and s = ψ(2x/W − x²/W²). If ψ is many Vt, only the region with s ≈ Fx counts. The integral is then Vt/F, and vD ≈ μF.

**How large the effect is**

The example uses rough parameters in the regime of a thin-film CdTe cell at 300 K, where Vt = 25.85 mV: JL = 25 mA/cm², J0 = 2×10⁻⁸ mA/cm², n1 = 1.5, n2 = 1 and Rs = 1 Ω cm². The hole density is 5×10¹⁴ cm⁻³, the hole mobility 50 cm²/Vs, the hole mass 0.8 electron masses, the relative permittivity 10 and the absorber thickness 4 µm.

For φb = 0.45 eV, vR = 3.01×10⁶ cm/s but vD = 2.59×10⁵ cm/s, so transport through the barrier is the bottleneck. The two combine to 2.38×10⁵ cm/s. With Nv = 1.80×10¹⁹ cm⁻³, q Nv is 2.88 C/cm³, and

Jb = 2.88 × 2.38×10⁵ × exp(−0.45/0.02585) A/cm² ≈ 19 mA/cm²

Emission alone would give about 240 mA/cm², nearly thirteen times as much. At this doping and mobility, a barrier inferred from pure thermionic emission would be wrong.

The bend follows from √1.5 = 1.225:

J* = (1.225 × 18.88 − 25)/2.225 ≈ −0.8 mA/cm²

It sits almost at open circuit, where Voc = 0.812 V. With the other parameters held fixed and Jb taken as independent of voltage, three barriers compare as follows:

0.40 eV: Jb = 107 mA/cm², J* = 48 mA/cm², Rc = 0.24 Ω cm², fill factor 78.1 %
0.45 eV: Jb = 19 mA/cm², J* = −0.8 mA/cm², Rc = 1.4 Ω cm², fill factor 76.2 %
0.50 eV: Jb = 3.1 mA/cm², J* = −9.5 mA/cm², Rc = 8.3 Ω cm², fill factor 72.3 %

Without the back barrier the fill factor is 78.7 %. At 0.50 eV the bend is well inside the power quadrant. The last digit of these fill factors belongs to the constant-Jb model. At maximum power the contact is forward biased, its field is weaker and Jb is smaller; this gives 76.1 and 71.7 % for 0.45 and 0.50 eV, and 75.6 and 71.0 % when the hole tail and the barrier rounding described below are also included.

At maximum power the 0.45 eV cell carries 23.5 mA/cm² at 0.658 V. The contact costs 25.85 mV × ln(1 + 23.5/18.9) ≈ 21 mV, about 3 % of the cell voltage, which accounts for the fall in fill factor from 78.7 to 76.2 %. Multiplying the current by Rc would have given 32 mV.

Beyond open circuit the division of voltage shows the clamp. At 0.9 V the illuminated cell has V1 = 0.832 V and V2 = 0.052 V. From 1.0 to 1.2 V, V1 stays at 0.834 V while V2 rises from 0.147 to 0.347 V, and the current stays near 19 mA/cm². A constant resistor equal to Rc in place of the diode would let 133 mA/cm² through at 1.2 V.

In this model light and dark curves share the plateau, since Jb does not contain JL. In a real cell light may also change the contact itself. At 0.8 V they differ by 9.2 + 3.1 = 12.3 mA/cm², not by JL = 25 mA/cm². The two currents leave different voltages on the contact and on Rs, so V1 is not the same in both.

**Why a real plateau slopes**

Jb is not constant. Reverse bias raises the interface field, which raises vD. It also lowers the barrier through the image force. At distance x from the metal the image force lowers the energy of a hole by q/(16πεx), in volts, and the field lowers it by Fx. The top of the barrier lies where the sum of the two is least. This is at x = √(q/(16πεF)), where the two parts are equal, so the lowering is

Δφ = 2√(qF/(16πε)) = √(qF/(4πε))

Let φb be the barrier at V2 = 0 with its image lowering included, so that only the change in height is added. The image force also rounds the top of the barrier. This would lower the current by about 13 % if diffusion is counted from the top of the barrier, and by up to about 23 % if it is counted from the metal. It is left out, so the current given below for 1.2 V would be nearer 28 to 31 mA/cm². At 1.2 V, Δφ has grown from 9.1 to 11.7 mV, which raises the current by a factor exp(2.6/25.85) ≈ 1.1. The greater part of the increase comes from vD. Together they give 35 mA/cm² at 1.2 V instead of 19 mA/cm².

The curve still rolls over. Between 0.82 and 1.2 V its slope falls from a greatest value of about 250 to 38 mA/cm² per volt. The constant-Jb model thus explains the bend and gives its rough scale. For the 0.40 eV barrier the growth of Jb with voltage moves the bend to a clearly higher current than J*. Nor should the model be used to read a barrier from the current far out on the plateau.

The remaining corrections are smaller for these numbers. Electrons injected by the main junction can reach the back metal and bypass the hole barrier. In a neutral region of width d with diffusion length L, their excess density obeys n″ = n/L² and vanishes at the back depletion edge. With x now measured from the main-junction edge, the excess density at x = 0 is (ni²/p0) [exp(V1/Vt) − 1], and the solution is this value times sinh[(d − x)/L]/sinh(d/L). Its slope at x = d gives

Jn = q Dn ni² [exp(V1/Vt) − 1] / [p0 L sinh(d/L)]

where Dn is the electron diffusion coefficient and ni the intrinsic density. With an electron lifetime of 1 ns and mobility of 300 cm²/Vs, this is 0.7 mA/cm² at 1.2 V, or 2 % of the current. For L much longer than d, L sinh(d/L) tends to d, and the same V1 would give about 1.7 mA/cm². Photogenerated electrons that reach the back are not included. For weakly absorbed light they can outnumber the injected ones. They also give the contact a small photovoltage that lowers Voc, the more so the smaller Jb is.

Tunnelling is governed by E00 = (ħ/2)√(p0/(mε)), in volts when SI units are used. It is 0.15 mV here, far below Vt, so holes pass over the barrier and not through it. The peak contact field is 0.0095 MV/cm, well below the rough scale of a few tenths of a MV/cm for breakdown. The hole gas is far from degenerate. The tail of holes in the depletion region lowers the zero-bias field by about 7.5 % and Jb by about 9 %. For the 0.40 eV barrier, whose band bending is only five Vt, Jb falls by about 14 %.

The depletion widths at 1.2 V are 1.05 and 0.75 µm; at short circuit their sum is larger, about 2.1 µm. Both sums are less than the 4 µm absorber. They grow roughly as 1/√p0, so a little above 10¹⁴ cm⁻³ the two regions would meet, first at short circuit, and the picture of two separate diodes would fail.

**Beside real cells**

The photocurrent, voltage and fill factor of the example are of the size found in working thin-film CdTe cells. The hole density lies within the range of copper-doped absorbers, roughly 10¹⁴ to 10¹⁵ cm⁻³. Cells at the bottom of that range, or with thinner absorbers, are near or past the point where the two depletion regions meet. Absorbers doped with group-V elements can be much higher. Real contacts also break the assumption of a uniform barrier. If 10 % of the area had a barrier of 0.40 eV and the rest 0.45 eV, with the same V2 everywhere, the mean Jb would be 0.1 × 107 + 0.9 × 18.9 ≈ 28 mA/cm², about half as much again. This area average holds for patches wider than the contact depletion width, about 0.6 µm here; smaller low patches are partly pinched off by their surroundings and contribute less. A barrier deduced from one curve is therefore an effective value, weighted towards the low patches.

**What to do about it**

First identify the element. Cooling is a useful probe, because Jb falls steeply. With barrier, mobility and hole density held fixed, the 0.45 eV contact has Jb = 93 mA/cm² at 330 K, 19 at 300 K and 2.6 at 270 K. The slope of ln Jb against 1/T between the outer temperatures corresponds to 0.46 eV, close to the barrier put in. In a measurement, the hole density and mobility may change with temperature, and the bias dependence of Jb must be allowed for. The circuit argument also holds for any other series barrier that saturates in forward bias, so rollover alone does not prove that the back contact is at fault. Changing the back contact while leaving the rest of the cell alone is the more direct test.

Then set a target for Jb. To keep the contact loss at operating current |J| below a chosen δ, solve n2 Vt ln(1 + |J|/Jb) < δ for Jb:

Jb > |J| / [exp(δ/(n2 Vt)) − 1]

For δ = 5 mV and |J| = 23.5 mA/cm² this requires about 110 mA/cm², which the 0.40 eV barrier nearly reaches at 300 K in the simple model. With the hole tail and the barrier rounding included, its Jb is nearer 80 mA/cm² and the loss about 7 mV, so a slightly lower barrier is needed. A cell that must work in the cold needs a lower barrier, since the target has to be met at the lowest operating temperature.

There are two routes. One is to lower the barrier. CdTe has a deep valence band, so few metals come close to it, and an interlayer such as ZnTe or a tellurium-rich surface is used to ease the step. The other is to dope the region next to the metal so heavily that holes tunnel. Since E00 grows as √p0, it would equal Vt at 300 K for p0 ≈ 5×10¹⁴ × (25.85/0.147)² ≈ 1.5×10¹⁹ cm⁻³. This uses the mass 0.8; light holes, with a mass near 0.12, reach the same condition at about 2×10¹⁸ cm⁻³. The higher value is also close to Nv, where the hole gas becomes degenerate. The figure is therefore a scale, not a threshold, but it points to a thin, heavily doped contact layer and not to the absorber as a whole. Thicker metal does not remove the bend: it lowers Rs, and Rs does not enter J*.

The numerical output below lists the values used here.

Numbers as computed

```
Inputs: T = 300 K, kT/q = 25.85 mV
JL = 25.0 mA/cm2, J0 = 2.0e-08 mA/cm2
n1 = 1.5, n2 = 1.0, Rs = 1.0 ohm cm2
Hole density = 5.0e+14 cm-3, mobility = 50 cm2/Vs
Hole mass = 0.8 m_e, permittivity = 10
Absorber = 4.0 um, gap = 1.5 eV, built-in = 1.1 V
Electrons: mass 0.1 m_e, mobility 300 cm2/Vs, lifetime 1 ns
Valence density of states Nv = 1.796e+19 cm-3
Open-circuit voltage = 0.8123 V (all barriers)
Fill factor without back barrier = 78.67 %
Barrier 0.40 eV: Jb = 106.97 mA/cm2, zero-current R = 0.24 ohm cm2
  bend at J* = 47.65 mA/cm2, V* = 0.9165 V; fill factor = 78.07 %
Barrier 0.45 eV: Jb = 18.88 mA/cm2, zero-current R = 1.37 ohm cm2
  bend at J* = -0.84 mA/cm2, V* = 0.8090 V; fill factor = 76.24 %
Barrier 0.50 eV: Jb = 3.13 mA/cm2, zero-current R = 8.26 ohm cm2
  bend at J* = -9.51 mA/cm2, V* = 0.7481 V; fill factor = 72.25 %
Barrier 0.45 eV from here on
Emission velocity vR = 3.008e+06 cm/s
Diffusion velocity vD = 2.586e+05 cm/s (zero bias)
Jb by emission alone = 238.5 mA/cm2
Jb at 270 K = 2.56, at 330 K = 93.46 mA/cm2
Maximum power: V = 0.6580 V, J = -23.53 mA/cm2, V2 = -20.9 mV
V = 0.8 V light: J = -3.12 mA/cm2, V1 = 0.8071 V, V2 = -0.0040 V
V = 0.9 V light: J = 16.34 mA/cm2, V1 = 0.8318 V, V2 = 0.0519 V
V = 1.0 V light: J = 18.82 mA/cm2, V1 = 0.8340 V, V2 = 0.1472 V
V = 1.2 V light: J = 18.88 mA/cm2, V1 = 0.8341 V, V2 = 0.3470 V
V = 0.8 V dark: J = 9.20 mA/cm2
V = 1.0 V dark: J = 18.86 mA/cm2
V = 1.2 V dark: J = 18.88 mA/cm2
V = 0.9 V: J with resistor only = 25.52 mA/cm2, with bias-dependent Jb = 18.53 mA/cm2
V = 1.0 V: J with resistor only = 59.34 mA/cm2, with bias-dependent Jb = 26.60 mA/cm2
V = 1.2 V: J with resistor only = 133.44 mA/cm2, with bias-dependent Jb = 35.12 mA/cm2
Bias-dependent slope: greatest 252.3, at 1.2 V 38.1 mA/cm2 per V
Neglected effects, sized at 1.2 V with bias-dependent Jb:
V1 = 0.8463 V, V2 = 0.3186 V
Image lowering: 9.05 mV at V2 = 0, 11.69 mV at 1.2 V
Electron current at back metal = 0.692 mA/cm2
Tunnelling energy E00 = 0.147 meV
Peak contact field = 0.0095 MV/cm
Depletion widths: back 1.05 um, main 0.75 um
Degeneracy measure p/Nv = 2.8e-05
Zero-bias band bending = 0.1788 V; field with hole tail / without = 0.925
```
